# Critical Radius and Barrier of a Reversed Droplet in a Perpendicular Film: test program

```python
"""
Critical reversed droplet in a perpendicular magnetic film.

Result under test (thin wall, low reverse field B = mu0*H):
    R_c = sigma / (2 Ms B),    E_b = pi sigma^2 t / (2 Ms B),
    sigma = 4 sqrt(A K),       so E_b is proportional to 1/B.
First finite-width correction: E_b * (1 - pi^2 h^2 / 12), h = B/B_K.

Symbols: A exchange stiffness, K effective perpendicular anisotropy
(local shape term already subtracted), Ms magnetization, t thickness,
Delta = sqrt(A/K) wall width parameter, B_K = 2K/Ms anisotropy field.
theta is the polar angle: 0 outside the droplet, pi well inside it.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson
from scipy.optimize import minimize, minimize_scalar, brentq
from scipy.special import j0, ellipk, ellipe

# Rough values typical of an ultrathin Pt/Co/Pt film
thickness = 0.6e-9
Ms = 0.9e6
A = 15e-12
K = 0.3e6
temperature = 300.0
B_example = 0.050
D_residual = 0.05e-3      # assumed small chiral exchange, J/m^2

nm, mT, eV = 1e-9, 1e-3, const.e
mu0 = const.mu_0
kT = const.k * temperature
Delta = np.sqrt(A / K)
sigma = 4 * np.sqrt(A * K)
B_K = 2 * K / Ms


def critical_radius(B):
    return sigma / (2 * Ms * B)


def thin_barrier(B):
    return np.pi * sigma**2 * thickness / (2 * Ms * B)


def thin_energy(R, B):
    return (2 * np.pi * R * thickness * sigma
            - 2 * Ms * B * np.pi * R**2 * thickness)


# ---- Wall energy by direct minimization of a discretized wall ----
dx = 0.5 * nm
x = np.arange(-60 * nm, 60.01 * nm, dx)


def wall_energy_and_gradient(inner):
    """Energy per wall area in mJ/m^2 and its gradient."""
    th = np.concatenate(([np.pi], inner, [0.0]))
    step = np.diff(th)
    mid = 0.5 * (th[1:] + th[:-1])
    energy = np.sum(A * step**2 / dx + K * dx * np.sin(mid)**2)
    from_step = 2 * A * step / dx
    from_mid = 0.5 * K * dx * np.sin(2 * mid)
    grad = from_step[:-1] - from_step[1:] + from_mid[:-1] + from_mid[1:]
    return energy * 1e3, grad * 1e3


ramp = np.linspace(np.pi, 0, len(x))[1:-1]
wall = minimize(wall_energy_and_gradient, ramp, jac=True,
                method="L-BFGS-B",
                options={"maxiter": 8000, "ftol": 1e-13, "gtol": 1e-8})
sigma_numeric = wall.fun * 1e-3
# tolerance covers the finite grid spacing
assert abs(sigma_numeric / sigma - 1) < 1e-3


# ---- Full radial critical droplet, no thin-wall assumption ----
def full_droplet(h):
    """Return barrier in units of A*t and wall radius in units of Delta."""
    guess_R = 1 / h
    r = np.linspace(0, guess_R + 25, 700)
    guess = np.vstack((2 * np.arctan(np.exp(guess_R - r)),
                       -1 / np.cosh(r - guess_R)))
    guess[1, 0] = 0.0

    def rhs(r, y):
        return np.vstack((y[1], np.sin(y[0]) * (np.cos(y[0]) - h)))

    def ends(ya, yb):
        return np.array([ya[1], yb[0]])

    singular = np.array([[0.0, 0.0], [0.0, -1.0]])
    sol = solve_bvp(rhs, ends, r, guess, S=singular, tol=1e-7,
                    max_nodes=30000)
    assert sol.success
    fine = np.linspace(0, r[-1], 20001)
    th, slope = sol.sol(fine)
    density = slope**2 + np.sin(th)**2 - 2 * h * (1 - np.cos(th))
    energy = 2 * np.pi * simpson(density * fine, x=fine)
    radius = brentq(lambda s: sol.sol(s)[0] - np.pi / 2,
                    0.5 * guess_R, 1.5 * guess_R)
    return energy, radius


fields = np.array([25, 50, 100, 200]) * mT
full_barriers, full_radii = [], []
for B in fields:
    h = B / B_K
    energy, radius = full_droplet(h)
    full_barriers.append(energy * A * thickness)
    full_radii.append(radius * Delta)
    ratio = full_barriers[-1] / thin_barrier(B)
    # the remainder is of fourth order in h, plus a solver floor
    assert abs(ratio - (1 - np.pi**2 * h**2 / 12)) < 2 * h**4 + 2e-5
    assert abs(full_radii[-1] / critical_radius(B) - 1) < h**2
full_barriers = np.array(full_barriers)
full_radii = np.array(full_radii)
exponents = np.diff(np.log(full_barriers)) / np.diff(np.log(fields))
assert abs(exponents[0] + 1) < 0.01


# ---- Damped relaxation: small droplets shrink, large ones grow ----
def relaxed_size(start_factor, h, total_time=120.0):
    """Initial and final effective radius, in units of Delta."""
    dr, dt = 0.2, 0.01
    r = (np.arange(175) + 0.5) * dr
    faces = np.arange(1, 175) * dr
    th = 2 * np.arctan(np.exp(start_factor / h - r))

    def size(angle):
        return np.sqrt(np.sum((1 - np.cos(angle)) * r) * dr)

    first = size(th)
    for _ in range(int(total_time / dt)):
        flux = faces * np.diff(th) / dr
        spread = np.diff(np.concatenate(([0.0], flux, [0.0]))) / (r * dr)
        th = th + dt * (spread - np.sin(th) * (np.cos(th) - h))
    return first, size(th)


h_flow = 0.100 / B_K
small_start, small_end = relaxed_size(0.85, h_flow)
large_start, large_end = relaxed_size(1.15, h_flow)
assert small_end < 0.5 * small_start
assert large_end > 1.2 * large_start

# ---- Other outlines of the same area cost more energy ----
R_c = critical_radius(B_example)
E_b = thin_barrier(B_example)
phi = np.linspace(0, 2 * np.pi, 4000, endpoint=False)
dphi = phi[1] - phi[0]
shape_excess = []
for lobes in (2, 3, 5):
    rad = 1 + 0.1 * np.cos(lobes * phi)
    drad = -0.1 * lobes * np.sin(lobes * phi)
    scale = R_c * np.sqrt(np.pi / (0.5 * np.sum(rad**2) * dphi))
    perimeter = scale * np.sum(np.hypot(rad, drad)) * dphi
    shape_energy = thickness * (sigma * perimeter
                                - 2 * Ms * B_example * np.pi * R_c**2)
    shape_excess.append(shape_energy / E_b - 1)
assert min(shape_excess) > 0

# ---- Long-range dipolar energy beyond the local shape term ----
r_grid = (np.arange(800) + 0.5) * 0.5 * nm
dr_grid = 0.5 * nm
dk = 1e-3 / nm
k_grid = (np.arange(1200) + 0.5) * dk
hankel = 2 * np.pi * j0(np.outer(k_grid, r_grid)) * r_grid * dr_grid


def dipolar_parts(R, t):
    """Surface-charge (negative) and wall-charge (positive) energies.

    The in-plane angle of the wall magnetization is taken as uniform
    around the droplet; a wall that follows the circle avoids the wall
    charges and gives a slightly lower barrier.
    """
    up = hankel @ (1 + np.tanh((R - r_grid) / Delta))
    side = hankel @ (1 / np.cosh((r_grid - R) / Delta))
    kt = k_grid * t
    nonlocal_part = 1 + np.expm1(-kt) / kt
    weight = 0.5 * mu0 * Ms**2 * t * k_grid * dk / (2 * np.pi)
    surface = -np.sum(weight * nonlocal_part * up**2)
    volume = 0.5 * np.sum(weight * nonlocal_part * side**2)
    return surface, volume


# Independent check: the wall as coaxial current loops, very thin film
t_test = thickness / 10
surface_test, volume_test = dipolar_parts(R_c, t_test)
step = 0.2 * nm
loop_a = np.arange(R_c - 10 * Delta, R_c + 10 * Delta, step)
loop_b = loop_a + step / 2


def loop_current(r):
    return Ms * t_test * step / (Delta * np.cosh((r - R_c) / Delta)**2)


a, b = loop_a[:, None], loop_b[None, :]
kappa2 = 4 * a * b / (a + b)**2
kappa = np.sqrt(kappa2)
mutual = mu0 * np.sqrt(a * b) * ((2 / kappa - kappa) * ellipk(kappa2)
                                - 2 / kappa * ellipe(kappa2))
loop_energy = -0.5 * loop_current(loop_a) @ mutual @ loop_current(loop_b)
# tolerance covers the staggered grid at the logarithmic singularity
assert abs(surface_test / loop_energy - 1) < 0.01
volume_limit = mu0 * Ms**2 * t_test**2 * R_c * np.log(2)
assert abs(volume_test / volume_limit - 1) < 0.03


def barrier_with_dipoles(B):
    R0 = critical_radius(B)
    best = minimize_scalar(
        lambda s: -(thin_energy(s * R0, B)
                    + sum(dipolar_parts(s * R0, thickness))) / eV,
        bounds=(0.5, 1.1), method="bounded")
    return -best.fun * eV, best.x * R0


dip25, _ = barrier_with_dipoles(0.025)
dip50, dip50_radius = barrier_with_dipoles(0.050)
assert dip50 < E_b
dip_exponent = np.log(dip50 / dip25) / np.log(2)

# ---- Further sizes of neglected effects ----
chiral_loss = 1 - (1 - np.pi * D_residual / sigma)**2
quantum_T = 2 * const.physical_constants["Bohr magneton"][0] * B_K / const.k
B_40kT = np.pi * sigma**2 * thickness / (2 * Ms * 40 * kT)

# ---- Printed results ----
print(f"Film thickness t = {thickness/nm:.1f} nm")
print(f"Magnetization Ms = {Ms/1e6:.1f} MA/m")
print(f"Exchange stiffness A = {A*1e12:.0f} pJ/m")
print(f"Effective anisotropy K = {K/1e6:.1f} MJ/m^3")
print(f"Temperature = {temperature:.0f} K; kT = {kT/eV:.5f} eV")
print(f"Reverse field B = {B_example/mT:.0f} mT")
print(f"Wall width parameter Delta = {Delta/nm:.2f} nm")
print(f"Wall energy sigma, formula = {sigma*1e3:.3f} mJ/m^2")
print(f"Wall energy sigma, minimized = {sigma_numeric*1e3:.3f} mJ/m^2")
print(f"Anisotropy field B_K = {B_K/mT:.1f} mT")
print(f"Reduced field h = {B_example/B_K:.4f}")
print(f"Critical radius R_c = {R_c/nm:.1f} nm")
print(f"R_c/Delta = {R_c/Delta:.2f}")
print(f"Barrier E_b = {E_b:.3e} J = {E_b/eV:.2f} eV")
print(f"Barrier E_b/kT = {E_b/kT:.0f}")
print(f"Wall cost at R_c = {2*np.pi*R_c*thickness*sigma/eV:.2f} eV")
gain = 2 * Ms * B_example * np.pi * R_c**2 * thickness
print(f"Field energy at R_c = {-gain/eV:.2f} eV")
print(f"Energy at R_c/2 = {thin_energy(R_c/2, B_example)/eV:.2f} eV")
print(f"Energy at 1.5 R_c = {thin_energy(1.5*R_c, B_example)/eV:.2f} eV")
print("Field mT | R_c thin nm | R full nm | E thin eV | E full eV | ratio")
for B, R, E in zip(fields, full_radii, full_barriers):
    print(f"{B/mT:.0f} | {critical_radius(B)/nm:.2f} | {R/nm:.2f} | "
          f"{thin_barrier(B)/eV:.3f} | {E/eV:.3f} | "
          f"{E/thin_barrier(B):.5f}")
print("Predicted ratios 1-pi^2 h^2/12: "
      + ", ".join(f"{1-np.pi**2*(B/B_K)**2/12:.5f}" for B in fields))
print("Field exponents of full barrier, successive field pairs: "
      + ", ".join(f"{p:.4f}" for p in exponents))
print(f"Relaxation at 100 mT from 0.85 R_c: radius {small_start*Delta/nm:.1f}"
      f" -> {small_end*Delta/nm:.1f} nm")
print(f"Relaxation at 100 mT from 1.15 R_c: radius {large_start*Delta/nm:.1f}"
      f" -> {large_end*Delta/nm:.1f} nm")
print("Energy excess of 2-, 3-, 5-lobed outlines (10% ripple): "
      + ", ".join(f"{100*s:.1f}%" for s in shape_excess))
print(f"Barrier with long-range dipoles, uniform wall angle, 50 mT = {dip50/eV:.2f} eV")
print(f"Change due to dipoles = {100*(dip50/E_b-1):.1f}%")
print(f"Critical radius with dipoles, 50 mT = {dip50_radius/nm:.1f} nm")
print(f"Field exponent with dipoles, 25 to 50 mT = {dip_exponent:.3f}")
print(f"Assumed residual chiral exchange D = {D_residual*1e3:.2f} mJ/m^2")
print(f"Largest first-order barrier loss from D = {100*chiral_loss:.1f}%")
print(f"Quantum temperature scale 2 muB B_K/k = {quantum_T:.2f} K")
print(f"Field where thin-wall formula gives 40 kT = {B_40kT/mT:.0f} mT")
print(f"R_c/Delta at that field = {critical_radius(B_40kT)/Delta:.2f}")
print(f"Half-droplet barrier at a free edge, thin-wall formula, 50 mT = {E_b/2/eV:.2f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
Film thickness t = 0.6 nm
Magnetization Ms = 0.9 MA/m
Exchange stiffness A = 15 pJ/m
Effective anisotropy K = 0.3 MJ/m^3
Temperature = 300 K; kT = 0.02585 eV
Reverse field B = 50 mT
Wall width parameter Delta = 7.07 nm
Wall energy sigma, formula = 8.485 mJ/m^2
Wall energy sigma, minimized = 8.486 mJ/m^2
Anisotropy field B_K = 666.7 mT
Reduced field h = 0.0750
Critical radius R_c = 94.3 nm
R_c/Delta = 13.33
Barrier E_b = 1.508e-18 J = 9.41 eV
Barrier E_b/kT = 364
Wall cost at R_c = 18.82 eV
Field energy at R_c = -9.41 eV
Energy at R_c/2 = 7.06 eV
Energy at 1.5 R_c = 7.06 eV
Field mT | R_c thin nm | R full nm | E thin eV | E full eV | ratio
25 | 188.56 | 188.56 | 18.824 | 18.802 | 0.99884
50 | 94.28 | 94.28 | 9.412 | 9.368 | 0.99535
100 | 47.14 | 47.16 | 4.706 | 4.617 | 0.98110
200 | 23.57 | 23.77 | 2.353 | 2.161 | 0.91830
Predicted ratios 1-pi^2 h^2/12: 0.99884, 0.99537, 0.98149, 0.92598
Field exponents of full barrier, successive field pairs: -1.0051, -1.0208, -1.0954
Relaxation at 100 mT from 0.85 R_c: radius 40.6 -> 0.0 nm
Relaxation at 100 mT from 1.15 R_c: radius 54.6 -> 93.9 nm
Energy excess of 2-, 3-, 5-lobed outlines (10% ripple): 1.5%, 3.9%, 11.5%
Barrier with long-range dipoles, uniform wall angle, 50 mT = 8.30 eV
Change due to dipoles = -11.8%
Critical radius with dipoles, 50 mT = 86.4 nm
Field exponent with dipoles, 25 to 50 mT = -0.952
Assumed residual chiral exchange D = 0.05 mJ/m^2
Largest first-order barrier loss from D = 3.7%
Quantum temperature scale 2 muB B_K/k = 0.90 K
Field where thin-wall formula gives 40 kT = 455 mT
R_c/Delta at that field = 1.46
Half-droplet barrier at a free edge, thin-wall formula, 50 mT = 4.71 eV
ALL CHECKS PASSED
```
